# Why a lattice with an imaginary harmonic mode becomes stable when hot: verification in Python

```python
# Self-consistent phonon (SCP) theory against exact quadrature / diagonalisation for
#   H = sum_i [p^2/2m + k0 u^2/2 + b u^4/4] - (J/2N)(sum_i u_i)^2,  A = J - k0 > 0.
# The uniform mode ubar has harmonic stiffness -A (double well of depth dE = A^2/4b per site).
# Under test (N -> infinity): curvature r = f''(ubar=0) is K - J in SCP, K^2 - k0 K = 3 b kT,
# zero at kT_s = A J/3b; exactly r = kT/<u^2> - J, zero at T_c > T_s; Landau quartic
# coefficient B; entropic part of r equals T dr/dT. K = m Omega^2 trial stiffness, one value for all modes,
# s2 = trial variance, x = 3 b s2/K, h = field on one site. Units: eV, Angstrom (A), K.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

kB = sc.k / sc.e
mass_u, A, J, b, T_ex = 50.0, 1.0, 4.0, 16.0, 1500.0
k0, dE, kT = J - A, A**2 / (4 * b), kB * T_ex
c = sc.hbar**2 / (mass_u * sc.atomic_mass * 1e-20 * sc.e)   # hbar^2/m in eV A^2
gx, gw = np.polynomial.hermite_e.hermegauss(12)
gw = gw / gw.sum()
def out(label, val, unit=""): print(f"{label} = {val:.5g} {unit}".rstrip())
def close(p, q, tol): assert abs(p - q) <= tol * abs(q), (p, q)

def site(k, h, t, bb=b):
    """One-site Boltzmann quadrature: ln z, <u>, <u^2>, <u^4>, <V>."""
    L = 2 * np.sqrt(max(-k, 0) / bb) + (400 * t / bb)**0.25 + abs(h / bb)**(1 / 3)
    u = np.linspace(-L, L, 4001)
    V = k * u**2 / 2 + bb * u**4 / 4
    e = -(V - h * u) / t
    w = np.exp(e - e.max()); z = w.sum(); w = w / z
    return np.log(z * (u[1] - u[0])) + e.max(), w @ u, w @ u**2, w @ u**4, w @ V
def F_exact(k, t): return -t * (site(k, 0, t)[0] + 0.5 * np.log(t / (2 * np.pi * c)))
def r_exact(j, t): return t / site(j - A, 0, t)[2] - j
def trial(ub, K, j, t, quantum=False):
    hw = np.sqrt(c * K)
    s2 = c / (2 * hw) / np.tanh(hw / (2 * t)) if quantum else t / K
    F0 = t * np.log(2 * np.sinh(hw / (2 * t))) if quantum else t * np.log(hw / t)
    u = ub + np.sqrt(s2) * gx
    return F0 - K * s2 / 2 + gw @ ((j - A) * u**2 / 2 + b * u**4 / 4) - j * ub**2 / 2
def minimise(ub, j, t, quantum=False):
    res = minimize_scalar(lambda y: trial(ub, np.exp(y), j, t, quantum), bounds=(-8, 8),
                          method="bounded", options={"xatol": 1e-11})
    return res.fun, np.exp(res.x)
def K_sym(k, t, bb=b): return (k + np.sqrt(k * k + 12 * bb * t)) / 2
def K_brk(j, t): return (j + 2 * A + np.sqrt(max((j + 2 * A)**2 - 24 * b * t, 0))) / 2
def f_brk(j, t): return trial(np.sqrt((K_brk(j, t) - j) / (2 * b)), K_brk(j, t), j, t)
def landau(ub, f):
    p = np.polyfit((ub / ub[-1])**2, f, 5)
    return 2 * p[-2] / ub[-1]**2, 4 * p[-3] / ub[-1]**4
def scp_fit(j, t):
    ub = np.linspace(0, 0.03, 12)
    return landau(ub, np.array([minimise(v, j, t)[0] for v in ub]))
def crossing(j, lo):
    return brentq(lambda t: trial(0, K_sym(j - A, t), j, t) - f_brk(j, t), lo,
                  (j + 2 * A)**2 / (24 * b), xtol=1e-14)

for lab, v, un in [("m", mass_u, "u"), ("A", A, "eV/A^2"), ("J", J, "eV/A^2"), ("k0", k0, "eV/A^2"),
                   ("b", b, "eV/A^4"), ("hbar^2/m", c, "eV A^2"), ("well depth dE", dE, "eV"),
                   ("well position", np.sqrt(A / b), "A"),
                   ("harmonic |hbar omega| (imaginary)", 1e3 * np.sqrt(c * A), "meV")]:
    out(lab, v, un)
ev = np.linalg.eigvalsh(k0 * np.eye(6) - J / 6 * np.ones((6, 6)))
assert np.allclose(ev, [-A] + [k0] * 5)

# isolated double well, J = 0
for red in (0.02, 0.2, 1.0, 5.0, 50.0):
    t = red * dE; f, K = minimise(0, 0, t)
    close(K, K_sym(-A, t), 1e-6)
    assert f > F_exact(-A, t) and 0 < r_exact(0, t) < K
t = 0.02 * dE; gap = (f_brk(0, t) - F_exact(-A, t)) / t
assert abs(gap - np.log(2)) < 3e-3          # remainder is linear in kT/dE
out("J=0: (F_distorted-F_exact)/kT at kT/dE=0.02", gap)
out("J=0: SCP branch crossing kT/dE", crossing(0, 0.05 * dE) / dE)
out("J=0: K_SCP at kT=dE", K_sym(-A, dE), "eV/A^2")
out("J=0: exact kT/<u^2> at kT=dE", r_exact(0, dE), "eV/A^2")
t = 1e6; ratio = r_exact(0, t) / np.sqrt(b * t)
gap = (trial(0, K_sym(-A, t), 0, t) - F_exact(-A, t)) / t
close(ratio, gamma(.25) / (2 * gamma(.75)), 1e-3)
close(gap, np.log(gamma(.25) * 3**.25 / (2 * np.sqrt(np.pi) * np.exp(.25))), 5e-3)
out("J=0 high T: exact K/sqrt(b kT)", ratio)
out("J=0 high T: SCP K/sqrt(b kT)", K_sym(-A, t) / np.sqrt(b * t))
out("J=0 high T: (F_SCP-F_exact)/kT", gap)

# SCP formulas against numerical minimisation of the Gaussian bound
K = K_sym(k0, kT); s2 = kT / K; x = 3 * b * s2 / K
r_fit, B_fit = scp_fit(J, kT)
close(r_fit, K - J, 1e-6); close(B_fit, b * (1 - 2 * x) / (1 + x), 1e-4)
close((scp_fit(J, kT * 1.002)[0] - scp_fit(J, kT * .998)[0]) / .004, 3 * b * s2 / (1 + x), 1e-4)
kTs = brentq(lambda t: scp_fit(J, t)[0], 0.03, 0.2, xtol=1e-12)
close(kTs, A * J / (3 * b), 1e-6); close(scp_fit(J, kTs)[1], b * (J - 2 * A) / (J + A), 1e-4)
u1, d = 0.1, 1e-3
f0, K1 = minimise(u1, J, kT); x1 = 3 * b * kT / K1**2
curv = (minimise(u1 + d, J, kT)[0] + minimise(u1 - d, J, kT)[0] - 2 * f0) / d**2
close(curv, K1 - J - 6 * b * u1**2 * x1 / (1 + x1), 1e-4)

# exact constrained free energy and energy from the field-dependent quadrature
rows = [(h, site(k0, h, kT)) for h in np.linspace(0, 0.15, 12)]
ub = np.array([s[1] for h, s in rows])
fe = np.array([-kT * s[0] + h * s[1] - J * s[1]**2 / 2 for h, s in rows])
Ue = np.array([s[4] - J * s[1]**2 / 2 for h, s in rows])
_, _, c2, m4, _ = site(k0, 0, kT); c4 = m4 - 3 * c2**2
r, Bx = kT / c2 - J, -kT * c4 / (6 * c2**4)
close(landau(ub, fe)[0], r, 1e-6); close(landau(ub, fe)[1], Bx, 1e-4)
ent = landau(ub, fe - Ue)[0]
close(ent, (r_exact(J, kT * 1.002) - r_exact(J, kT * .998)) / .004, 1e-4)
close(kT / c2, k0 + 3 * b * c2 + b * c4 / c2, 1e-10)
assert trial(0, K, J, kT) > F_exact(k0, kT)
for g in (1e-3, 1e-4):                      # weak coupling, g = b kT/k0^2; relative correction is about -12 g
    bb = g * k0**2 / kT; Kw = K_sym(k0, kT, bb)
    miss = kT / site(k0, 0, kT, bb)[2] - Kw
    assert abs(miss / (-6 * bb**2 * kT**2 / Kw**3) - 1) < 15 * g
kTc = {}
for j in (J, 1.0, 0.5):
    kTc[j] = brentq(lambda t: r_exact(j, t), A * j / (3 * b), 10 * A * j / (3 * b), xtol=1e-14)
    s = site(j - A, 0, kTc[j])
    assert kTc[j] > A * j / (3 * b) and s[3] < 3 * s[2]**2
    hs = np.linspace(0.01, 5, 60)
    assert np.all(np.diff([site(j - A, h, kTc[j])[1] / h for h in hs]) < 0)
t = 0.999 * kTc[J]; s = site(k0, 0, t)
order = brentq(lambda v: site(k0, J * v, t)[1] - v, 1e-4, 0.3, xtol=1e-14)
close(order**2, -r_exact(J, t) * 6 * s[2]**4 / (-t * (s[3] - 3 * s[2]**2)), 2e-2)

# finite N: auxiliary-field integral against direct N-dimensional quadrature and the limit
def ubar2(N, span):
    phi = np.linspace(-span, span, 601)
    e = np.array([N * (site(k0, J * p, kT)[0] - J * p * p / (2 * kT)) for p in phi])
    w = np.exp(e - e.max())
    return w @ phi**2 / w.sum() - kT / (N * J)
for N in (2, 3):
    us = np.meshgrid(*[np.linspace(-1.2, 1.2, 121)] * N, sparse=True)
    mean = sum(us) / N
    w = np.exp(-(sum(k0 * u**2 / 2 + b * u**4 / 4 for u in us) - N * J * mean**2 / 2) / kT)
    close(ubar2(N, 2.0), (w * mean**2).sum() / w.sum(), 1e-8)
N = 100000; big = ubar2(N, 0.03); frozen = site(-A, 0, kT / N)[2]
close(kT / (N * big), r, 3e-3); close(frozen, A / b, 1e-3)

out("kT_s SCP", kTs, "eV"); out("T_s SCP", kTs / kB, "K"); out("kT_s/dE", kTs / dE)
out("kT_c exact", kTc[J], "eV"); out("T_c exact", kTc[J] / kB, "K")
out("B SCP at T_s", scp_fit(J, kTs)[1], "eV/A^4")
out("example T", T_ex, "K"); out("kT", kT, "eV"); out("K SCP", K, "eV/A^2")
out("s2 SCP", s2, "A^2"); out("x", x); out("<u^2> exact", c2, "A^2"); out("kappa4 exact", c4, "A^4")
out("r SCP", K - J, "eV/A^2"); out("r exact", r, "eV/A^2")
out("hbar sqrt(r/m) SCP", 1e3 * np.sqrt(c * (K - J)), "meV")
out("hbar sqrt(r/m) exact", 1e3 * np.sqrt(c * r), "meV")
out("entropic part of r SCP", 3 * b * s2 / (1 + x), "eV/A^2"); out("entropic part of r exact", ent, "eV/A^2")
out("entropic share of r+A SCP", 1 / (1 + x)); out("entropic share of r+A exact", ent / (r + A))
out("B SCP", B_fit, "eV/A^4"); out("B exact", Bx, "eV/A^4")
out("F SCP per site", trial(0, K, J, kT), "eV"); out("F exact per site", F_exact(k0, kT), "eV")
out("at ubar=0.1 A: K-J SCP", K1 - J, "eV/A^2"); out("at ubar=0.1 A: f'' SCP", curv, "eV/A^2")
out("N=1e5: <ubar^2> exact", big, "A^2"); out("N=1e5: <ubar^2> frozen mode only", frozen, "A^2")

# J = 1 eV/A^2 (k0 = 0): SCP first order, exact continuous
j = 1.0; t1 = crossing(j, A * j / (3 * b) * (1 + 1e-9))
ubk = np.sqrt((K_brk(j, t1) - j) / (2 * b))
res = minimize_scalar(lambda v: minimise(v, j, t1)[0], bounds=(.8 * ubk, 1.2 * ubk),
                      method="bounded", options={"xatol": 1e-10})
close(res.x, ubk, 1e-5); assert abs(res.fun - minimise(0, j, t1)[0]) < 1e-10
close(kTc[j], 4 * (gamma(.75) / gamma(.25))**2 * j**2 / b, 1e-9)
s = site(0.0, 0, kTc[j]); Bs = scp_fit(j, A * j / (3 * b))[1]
close(Bs, b * (j - 2 * A) / (j + A), 1e-3)
out("J=1: T_s SCP", A * j / (3 * b * kB), "K"); out("J=1: SCP first-order T", t1 / kB, "K")
out("J=1: SCP jump of ubar", ubk, "A"); out("J=1: T_c exact", kTc[j] / kB, "K")
out("J=1: SCP entropy jump", 0.5 * np.log(K_brk(j, t1) / K_sym(0.0, t1)), "k_B")
out("J=1: B SCP at T_s", Bs, "eV/A^4")
out("J=1: B exact at T_c", -kTc[j] * (s[3] - 3 * s[2]**2) / (6 * s[2]**4), "eV/A^4")

# quantum site: sinc grid diagonalisation
u = np.linspace(-1.2, 1.2, 401); n = np.arange(401); dn = n[:, None] - n[None, :]
Tk = c / (u[1] - u[0])**2 * np.where(dn == 0, np.pi**2 / 6, (-1.0)**dn / np.maximum(dn**2, 1))
def levels(k, h=0.0):
    E, C = np.linalg.eigh(Tk + np.diag(k * u**2 / 2 + b * u**4 / 4 - h * u))
    return E[:150], C[:, :150].T @ (u[:, None] * C[:, :150])
def Fq(E, t): return E[0] - t * np.log(np.exp(-(E - E[0]) / t).sum())
def chi(E, X, t):
    p = np.exp(-(E - E[0]) / t); p /= p.sum()
    D = E[None, :] - E[:, None]; np.fill_diagonal(D, np.inf)
    return (X**2 * (p[:, None] - p[None, :]) / D).sum()
E, X = levels(k0); h = 5e-3
close(chi(E, X, kTs), -2 * (Fq(levels(k0, h)[0], kTs) - Fq(E, kTs)) / h**2, 1e-3)
hwJ = np.sqrt(c * J); Ac = 3 * b * c / (2 * hwJ)
kTsq = hwJ / (2 * np.arctanh(Ac / A))
fq, Kq = minimise(0, J, kTsq, True)
close(Kq, J, 1e-6); assert fq > Fq(E, kTsq)
y = hwJ / (2 * kTsq)
S_fd = -(minimise(0, J, kTsq * 1.001, True)[0] - minimise(0, J, kTsq * .999, True)[0]) / (.002 * kTsq)
close(S_fd, y / np.tanh(y) - np.log(2 * np.sinh(y)), 1e-5)
kTcq = brentq(lambda t: 1 / chi(E, X, t) - J, 0.05, 0.13, xtol=1e-12)
assert kTsq < kTcq < kTc[J] and kTsq < kTs; close(kTcq, kTc[J], 1e-2)
def r_ground(a):
    Ea, Xa = levels(J - a)
    return 1 / (2 * (Xa[0, 1:]**2 / (Ea[1:] - Ea[0])).sum()) - J
Acx = brentq(r_ground, 0.05, 0.2, xtol=1e-9)
assert Acx < Ac; close(Acx, Ac, 1e-2)
out("hbar sqrt(J/m)", 1e3 * hwJ, "meV"); out("quantum T_s SCP", kTsq / kB, "K")
out("quantum T_c exact", kTcq / kB, "K"); out("quantum SCP entropy at T_s", S_fd, "k_B")
out("zero-point critical A SCP", Ac, "eV/A^2"); out("zero-point critical A exact", Acx, "eV/A^2")
print("checks complete")
```

Output:

```
m = 50 u
A = 1 eV/A^2
J = 4 eV/A^2
k0 = 3 eV/A^2
b = 16 eV/A^4
hbar^2/m = 8.3603e-05 eV A^2
well depth dE = 0.015625 eV
well position = 0.25 A
harmonic |hbar omega| (imaginary) = 9.1435 meV
J=0: (F_distorted-F_exact)/kT at kT/dE=0.02 = 0.69509
J=0: SCP branch crossing kT/dE = 0.49129
J=0: K_SCP at kT=dE = 0.5 eV/A^2
J=0: exact kT/<u^2> at kT=dE = 0.30021 eV/A^2
J=0 high T: exact K/sqrt(b kT) = 1.4792
J=0 high T: SCP K/sqrt(b kT) = 1.7319
J=0 high T: (F_SCP-F_exact)/kT = 0.047176
kT_s SCP = 0.083333 eV
T_s SCP = 967.04 K
kT_s/dE = 5.3333
kT_c exact = 0.094088 eV
T_c exact = 1091.8 K
B SCP at T_s = 6.4 eV/A^4
example T = 1500 K
kT = 0.12926 eV
K SCP = 4.4077 eV/A^2
s2 SCP = 0.029326 A^2
x = 0.31937
<u^2> exact = 0.030298 A^2
kappa4 exact = -0.00035604 A^4
r SCP = 0.40766 eV/A^2
r exact = 0.26628 eV/A^2
hbar sqrt(r/m) SCP = 5.8379 meV
hbar sqrt(r/m) exact = 4.7183 meV
entropic part of r SCP = 1.0669 eV/A^2
entropic part of r exact = 0.92404 eV/A^2
entropic share of r+A SCP = 0.75794
entropic share of r+A exact = 0.72972
B SCP = 4.3811 eV/A^4
B exact = 9.1024 eV/A^4
F SCP per site = -0.25683 eV
F exact per site = -0.25762 eV
at ubar=0.1 A: K-J SCP = 0.77843 eV/A^2
at ubar=0.1 A: f'' SCP = 0.57332 eV/A^2
N=1e5: <ubar^2> exact = 4.852e-06 A^2
N=1e5: <ubar^2> frozen mode only = 0.062499 A^2
J=1: T_s SCP = 241.76 K
J=1: SCP first-order T = 264.16 K
J=1: SCP jump of ubar = 0.15354 A
J=1: T_c exact = 331.42 K
J=1: SCP entropy jump = 0.25891 k_B
J=1: B SCP at T_s = -8 eV/A^4
J=1: B exact at T_c = 4.7361 eV/A^4
hbar sqrt(J/m) = 18.287 meV
quantum T_s SCP = 963.15 K
quantum T_c exact = 1087.6 K
quantum SCP entropy at T_s = 2.5146 k_B
zero-point critical A SCP = 0.10972 eV/A^2
zero-point critical A exact = 0.10907 eV/A^2
checks complete
```
